\section*{Antithetic Sampling of Thermal Displacements and Its Variance Reduction}

\section{What symmetry fixes}

Reversing every nuclear displacement, $q\to-q$, leaves the thermal distribution of a harmonic lattice unchanged. Applied twice, the reversal does nothing, so any observable is a sum of an even and an odd part. An average over the pair $(q,-q)$ keeps the even part and removes the odd one. The variance of the pair average can therefore depend only on the even variance $V_e$, while ordinary sampling also sees the odd variance $V_o$. Both carry the square of the observable's unit, so their relative efficiency is a function of $V_o/V_e$ alone.

Here an observable $O(q)$ is a number computed with the nuclei held at $q$, such as a band gap or the absorption at one photon energy. It must have a finite variance. It need not have a Taylor series: $|q|$, for example, is purely even.

\section{The thermal distribution}

Let $\Omega_\nu$ be the energy of phonon mode $\nu$, and measure its coordinate in units of the zero-point rms amplitude, so that $q=b+b^\dagger$ with $[b,b^\dagger]=1$. The distribution of $q$ follows from its characteristic function. Since $[ikb^\dagger,ikb]=k^2$ is a number,
\begin{equation}
e^{ikq}=e^{-k^2/2}e^{ikb^\dagger}e^{ikb}.
\end{equation}
With $x=e^{-\Omega/k_BT}$ and $n=x/(1-x)$, the thermal weights $(1-x)x^N$ give
\begin{equation}
\langle b^{\dagger m}b^m\rangle=(1-x)\sum_{N\ge m}\frac{N!}{(N-m)!}x^N=m!\,n^m .
\end{equation}
Terms with unequal powers of $b^\dagger$ and $b$ average to zero. Hence
\begin{equation}
\langle e^{ikq}\rangle=e^{-k^2/2}\sum_m\frac{(-k^2)^m}{(m!)^2}\,m!\,n^m=e^{-k^2(2n+1)/2}.
\end{equation}
This is a Gaussian of zero mean and variance
\begin{equation}
s_\nu=2n_\nu+1=\coth\frac{\Omega_\nu}{2k_BT}.
\end{equation}
The modes are independent, so the joint density $p(q)$ is a product of Gaussians and $p(-q)=p(q)$.

\section{Cancellation and the error at equal cost}

Define
\begin{equation}
O_{e}(q)=\tfrac12[O(q)+O(-q)],\qquad O_{o}(q)=\tfrac12[O(q)-O(-q)].
\end{equation}
The pair average is $O_e$, so every odd contribution cancels in each pair, before any averaging over pairs. Because $p$ is even, $\langle O_o\rangle=0$ and $\langle O_e\rangle=\langle O\rangle=m$: the pair average is unbiased. The product $(O_e-m)O_o$ is odd, so its mean vanishes and
\begin{equation}
\mathrm{Var}\,O=V_e+V_o .
\end{equation}
A pair costs two evaluations. Two independent evaluations have a mean with variance $(V_e+V_o)/2$. The ratio of variances at equal cost is
\begin{equation}
R=\frac{V_e}{(V_e+V_o)/2}=\frac{2V_e}{V_e+V_o}.
\label{eq:R}
\end{equation}
Equivalently, $\mathrm{Cov}[O(q),O(-q)]=V_e-V_o$, so $R$ is one plus the correlation of the two members. It runs from 0 for a purely odd fluctuation to 2 for a purely even one. In the second case both members return the same number and half the work is wasted. Cancellation of odd orders is thus unconditional for an even density, but pairing lowers the variance only if $V_o>V_e$.

With $N$ pairs the standard error is $\sqrt{V_e/N}$. Treating the $2N$ values as independent would give $\sqrt{(V_e+V_o)/2N}$, which is wrong by the factor $1/\sqrt R$. The error bar must be computed from the scatter of pair averages.

\section{What survives in a smooth spectrum}

Let the gap be
\begin{equation}
G(q)=E_0+a\cdot q+\tfrac12q^{T}Bq+\sum_\nu c_\nu q_\nu^3,
\label{eq:gap}
\end{equation}
and let a spectrum at fixed photon energy depend on $q$ through $S(G)$. Replace $q$ by $\epsilon q$, and write $\ell=a\cdot q$, $Q=\frac12q^TBq$, $C=\sum c_\nu q_\nu^3$. With derivatives taken at $E_0$,
\begin{align}
S={}&S_0+\epsilon S'\ell+\epsilon^2\left(S'Q+\tfrac12S''\ell^2\right)\nonumber\\
&+\epsilon^3\left(S'C+S''\ell Q+\tfrac16S'''\ell^3\right)+O(\epsilon^4).
\end{align}
Changing the sign of $q$ reverses the first- and third-order terms, so
\begin{equation}
\tfrac12[S(\epsilon q)+S(-\epsilon q)]=S_0+\epsilon^2\left(S'Q+\tfrac12S''\ell^2\right)+O(\epsilon^4).
\end{equation}
Even a strictly linear gap leaves a second-order spectral fluctuation, through $S''$. A large gain for the gap therefore does not guarantee a gain for the spectrum.

\section{Variances of the model gap}

The response (\ref{eq:gap}) is anharmonic in the sense that the gap is nonlinear in $q$; the nuclear potential is still harmonic. The mean is $E_0+\frac12\sum_\nu B_{\nu\nu}s_\nu$. For the even variance, the Gaussian fourth moment is the sum over three pairings. One pairing is removed by subtracting the squared mean, and the other two are equal because $B$ is symmetric:
\begin{equation}
V_e=\frac14\cdot2\sum_{ij}B_{ij}^2s_is_j=\frac12\sum_{ij}B_{ij}^2s_is_j .
\end{equation}
For the odd variance, modes are independent and $\langle q^2\rangle=s$, $\langle q^4\rangle=3s^2$, $\langle q^6\rangle=15s^3$. Squaring $a q+c q^3$ gives
\begin{equation}
V_o=\sum_\nu\left(a_\nu^2s_\nu+6a_\nu c_\nu s_\nu^2+15c_\nu^2s_\nu^3\right).
\end{equation}

Take three effective modes of 20, 70 and 90 meV at 300 K, where $k_BT=25.85$ meV. Then $s=(2.713,1.143,1.064)$. Let $E_0=3.650$ eV and, in meV, $a=(15,40,-30)$, $c=(0.4,1.0,-0.8)$, with $B$ having diagonal $(-12,-20,-16)$ and off-diagonal elements $B_{12}=4$, $B_{13}=2$, $B_{23}=3$. The mean shift is
\begin{equation}
\tfrac12(-32.6-22.9-17.0)=-36.2\ \mathrm{meV},
\end{equation}
so the mean gap is 3.614 eV. The variances are
\begin{align}
V_e&=936\ (\text{diagonal})+72\ (\text{off-diagonal})=1008\ \mathrm{meV}^2,\\
V_o&=3396+741+82=4219\ \mathrm{meV}^2,
\end{align}
where the three parts of $V_o$ are the linear, mixed and cubic terms. Thus
\begin{equation}
R=\frac{2\times1008}{1008+4219}=0.386 .
\end{equation}
Pairing reduces the variance by a factor 2.6. A standard error of 1 meV needs about 2020 evaluations in pairs and 5230 independent ones.

A direct simulation drew 200\,000 configurations and averaged each first with its reverse, then with a fresh independent configuration. The ratio of the two variances was $0.385\pm0.003$ (one standard error). Grouping the pairs into 12\,500 batches of 16 gave batch means with a standard deviation of 7.89 meV. The formula $\sqrt{V_e/16}$ gives 7.94 meV, whereas counting 32 independent values would give 12.8 meV.

With couplings and phonon energies held fixed, $R$ is 0.24 at 10 K, 0.46 at 400 K and 0.57 at 600 K. The leading odd variance is linear in $s$ and the even one quadratic, which explains the rise. It cannot continue indefinitely in this model: for very large $s$ the $15c^2s^3$ term dominates and $R$ falls again, though a cubic polynomial is then a doubtful description of the gap. In the opposite case, $a=c=0$, the gap is even and $R=2$ at every temperature.

\section{Dependence on photon energy}

\subsection{Linear gap: a step and a line}

Set $B=c=0$. Then $G=E_0+y$, where $y$ is Gaussian with variance $\sigma^2=\sum a_\nu^2s_\nu$. Let $d$ be the photon energy minus $E_0$ and $\gamma$ a fixed smearing.

For a step $S=\Phi[(d-y)/\gamma]$, with $\Phi$ the cumulative normal distribution, $S$ decreases with $y$. Take two independent draws $y,y'$. The product
\begin{equation}
[S(y)-S(y')][S(-y)-S(-y')]
\end{equation}
is never positive, because its factors have opposite signs or vanish. Its mean is $2\,\mathrm{Cov}[S(y),S(-y)]$, so $R\le1$ at every photon energy. At $d=0$, $S-\frac12$ is odd and $R=0$.

For a line $S=\exp[-(d-y)^2/2\gamma^2]$ the result is different. Convolution of two Gaussians gives, for any $w>0$,
\begin{equation}
\left\langle e^{-(d-y)^2/2w}\right\rangle=\sqrt{\frac{w}{w+\sigma^2}}\;e^{-d^2/2(w+\sigma^2)} .
\end{equation}
Use $w=\gamma^2$ for the mean and $w=\gamma^2/2$ for the mean square. The product of the pair is $S(y)S(-y)=e^{-(d^2+y^2)/\gamma^2}$, whose average is the $d=0$ integral with $w=\gamma^2/2$ times $e^{-d^2/\gamma^2}$. With $\eta=\gamma/\sqrt{\gamma^2+2\sigma^2}$ and $M=\langle S\rangle^2=\frac{\gamma^2}{\gamma^2+\sigma^2}e^{-d^2/(\gamma^2+\sigma^2)}$,
\begin{equation}
R=1+\frac{\eta e^{-d^2/\gamma^2}-M}{\eta e^{-d^2/(\gamma^2+2\sigma^2)}-M}.
\end{equation}
At $d=0$ the fraction is one and $R=2$: the line is even in $y$ there. For $\gamma=25$ meV and $\sigma=58.3$ meV, $R$ drops to 0.37 at $d=50$ meV and returns to 0.79 at 100 meV. The same structures can thus be a poor choice at a line centre and a good one on its flank.

\subsection{Nonlinear gap and phonon-assisted absorption}

Restore $B$ and $c$, and let $u$ be the photon energy minus $G(q)$, divided by $\gamma=25$ meV. Four spectra are compared: the step $\Phi(u)$, the line $e^{-u^2/2}$, a bulk-like root edge $\sqrt{\ln(1+e^u)}$, and a phonon-assisted edge $q_1^2\Phi(u)$. The last has an optical amplitude proportional to the displacement of mode 1, a toy form of a transition that needs a phonon; the phonon energy is neglected in the energy balance. A mode that truly breaks a selection rule would have no linear coupling to a nondegenerate gap, whereas mode 1 keeps $a_1\neq0$ here. Setting $a_1=c_1=B_{12}=B_{13}=0$ raises the assisted $R$ from 1.09 to 1.35 at $-100$ meV and from 1.46 to 1.78 at zero offset. Gauss--Hermite quadrature with 48 points per coordinate gives the following $R$, where the offset is measured from the mean gap.

\begin{center}
\begin{tabular}{rcccc}
offset (meV) & step & line & root & assisted\\
$-100$ & 0.89 & 0.87 & 0.78 & 1.09\\
$-50$ & 0.72 & 0.75 & 0.63 & 1.21\\
$0$ & 0.38 & 1.16 & 0.46 & 1.46\\
$50$ & 0.42 & 0.65 & 0.34 & 1.78\\
$100$ & 0.82 & 0.69 & 0.30 & 1.97\\
$150$ & 0.96 & 0.95 & 0.30 & 2.00
\end{tabular}
\end{center}

The line no longer reaches 2 at zero offset. The two members of a pair have gaps $E_0+Q\pm(\ell+C)$, so they give the same value only when the photon energy equals $E_0+Q$, and $Q$ changes from pair to pair. The mean shift and the odd cubic term are not the cause: with $Q$ replaced by its mean, $R=2$ at zero offset. With the fluctuating $Q$, the largest $R$ is about 1.5, near an offset of $+20$ meV. For the assisted edge, $\Phi\to1$ well above the gap and the even factor $q_1^2$ remains, so $R\to2$. Pairing is then the wrong choice, although it still removes all odd orders.

At a distance $D$ far above the edge, the root is proportional to $\sqrt{D-\ell-Q}$ through second order, with $D$ now measured from $E_0$. Its even second-order part is $-Q/(2\sqrt D)-\ell^2/(8D^{3/2})$. Here $B$ is negative definite, since each diagonal element outweighs its row, so $Q<0$ and the two terms have opposite signs. Their fluctuations also oppose each other: by the Gaussian pairings, $\mathrm{Cov}(Q,\ell^2)=\sum_{ij}(s_ia_i)B_{ij}(s_ja_j)<0$. For large $D$ this lowers the variance of the second-order even part below that of its first term alone. At the offsets in the table this expansion is not accurate enough to explain the value $R=0.30$, which lies below the gap's own 0.386. As $D\to\infty$ the second term becomes negligible and $R$ tends to that gap value.

\section{Procedure}

\begin{enumerate}
\item Draw pilot pairs from $p(q)$ and evaluate $O(\pm q)$.
\item Estimate $V_e$ by the sample variance of the half-sums and $V_o$ by the mean square of the half-differences.
\item For one observable, choose pairs if $V_e<V_o$. For a spectrum sampled with common structures, choose them if $\sum_kw_k(V_{e,k}-V_{o,k})<0$, where $w_k\ge0$ weights the squared error at photon energy $k$.
\item Draw fresh samples for the production run, so that the choice is independent of the estimate. With pairs, take the error from the pair averages.
\end{enumerate}
A pilot of 200 pairs for the gap gave $V_e=1097$ and $V_o=4340$ meV$^2$, hence $R=0.40$. Repeated pilots of this size scatter between about 0.27 and 0.54 (1st to 99th percentile), which is enough to decide here; a true $R$ near 1 needs more pairs, but then the choice matters little.

\section{Errors that more samples do not remove}

\subsection{Anharmonic nuclei}

In these units the harmonic potential is $\Omega q^2/4$. Add $\kappa q^3$. In a stationary thermal state the mean force vanishes:
\begin{equation}
\tfrac12\Omega\langle q\rangle+3\kappa\langle q^2\rangle=0,\qquad
\langle q\rangle=-\frac{6\kappa\langle q^2\rangle}{\Omega}.
\end{equation}
The true density is no longer even, and harmonic sampling, paired or not, misses the odd mean $\sum(a_\nu\langle q_\nu\rangle+c_\nu\langle q_\nu^3\rangle)$. For the round choice $\kappa=0.01\,\Omega$ in each mode, diagonalization in 40 oscillator states gives $-4.5$ meV. The finite basis confines the motion to the well; the pure cubic potential has no lower bound. The separate mode contributions have magnitudes summing to 8.8 meV, so the total benefits from cancellation. The cubic potential also changes the even moments of $q$, which adds a further $-1.0$ meV through $B$, for a total bias of $-5.5$ meV. A quoted statistical error of 1 meV would give no sign of either.

\subsection{Moving nuclei}

Static sampling also omits the energy exchanged with phonons. For a linear coupling $W=aq$, let $|i\rangle$ be an initial phonon state of energy $E_i$. The third moment of the absorption line about $E_0$ is the thermal average of $\langle i|(H-E_i+W)^3|i\rangle$, where $H$ is the phonon Hamiltonian. Since $(H-E_i)|i\rangle=0$, what remains is $\langle W(H-E_i)W\rangle+\langle W^3\rangle$. The last term is zero by parity, and the first is
\begin{equation}
a^2[(n+1)\Omega-n\Omega]=a^2\Omega .
\end{equation}
The first moment is zero and the second is $a^2s$, as in static sampling. Third central moments of independent modes add, so the missing skewness is $\sum a_\nu^2\Omega_\nu/(\sum a_\nu^2s_\nu)^{3/2}=1.0$. This is for the unsmeared line; a Gaussian smearing of 25 meV lowers it to about 0.8. Static sampling predicts zero for the same linear model. This is a large error of line shape, though not of mean or width.

\subsection{The model beside gallium nitride}

The phonon energies and gap lie in the rough regime of GaN, whose room-temperature gap is about 3.4 eV; the couplings are toy values. In particular, the three linear couplings are not those of three typical GaN modes. In a perfect crystal, translation symmetry lets a nondegenerate gap couple linearly only to zone-centre modes, and point symmetry keeps only the fully symmetric ones. A mode that splits a twofold band edge linearly shifts the gap by an amount proportional to $|q|$, which is even. The value of $R$ for a real supercell can therefore differ greatly from 0.39 and must be found from pilot pairs. The model's gap deviation of 72 meV is large beside the thermal broadening of a good bulk crystal, roughly a few tens of meV. The full zero-point shift of GaN is roughly $-150$ meV, but the three modes supply only $-24$ meV. Spreading the missing $-126$ meV equally over the 282 other modes of a 96-atom cell, each given an energy of 70 meV and no mutual coupling, adds 147 meV$^2$ to $V_e$ and moves $R$ from 0.39 to 0.43. Mutual quadratic couplings would raise it further. A rough exciton binding energy of 25 meV is comparable with the thermal broadening of a good crystal, so a real edge can show an exciton peak, which the step and root spectra omit. Thermal expansion shifts the gap by about $-14$ meV, for a deformation potential of $-8$ eV and a mean linear expansion of $2\times10^{-6}$ K$^{-1}$ over 300 K. These estimates limit the model as a description of GaN; the variance ratio (\ref{eq:R}) itself requires only an even sampling density and a finite, nonzero variance.
